# From 3j symbols to Clebsch-Gordan coefficients: the reversed projection and the phase

A rotation about the $z$ axis settles most of the question before any coefficient is calculated. Under a rotation by an angle $\varphi$, a state with projection $m$ is multiplied by $e^{-im\varphi}$ (angular momenta are in units of $\hbar$). A Clebsch-Gordan coefficient expands a state $|JM\rangle$ in products $|j_1m_1\rangle|j_2m_2\rangle$. Both sides must acquire the same factor, so the coefficient vanishes unless

$$m_1+m_2=M .$$

A Wigner 3j symbol is a component of a state of three angular momenta that no rotation changes. The product $|j_1m_1\rangle|j_2m_2\rangle|j_3m_3\rangle$ must then acquire no factor at all, so the symbol vanishes unless

$$m_1+m_2+m_3=0 .$$

If the two objects are to be proportional, with $j_3=J$, the third projection has to be $m_3=-M$. What remains to be found is the factor of proportionality, including its sign.

## The belief and its appeal

The belief is that a Clebsch-Gordan coefficient is a 3j symbol in another normalization:

$$\langle j_1m_1\,j_2m_2|JM\rangle \overset{?}{=} \sqrt{2J+1}\begin{pmatrix} j_1&j_2&J\\ m_1&m_2&M\end{pmatrix}.$$

There is much in its favour. Both objects carry three angular momenta and three projections, and both require $j_1,j_2,J$ to satisfy the triangle rule. The factor $\sqrt{2J+1}$ is right. For some coefficients with $M=0$ the whole formula is right, so a trial on such a case will seem to confirm it.

The correct relation is

$$\boxed{\langle j_1m_1\,j_2m_2|JM\rangle=(-1)^{j_1-j_2+M}\sqrt{2J+1}\begin{pmatrix} j_1&j_2&J\\ m_1&m_2&-M\end{pmatrix}}$$

The exponent is an integer wherever the coefficient can be nonzero, since there $j_1-j_2+M=(j_1+m_1)-(j_2-m_2)$.

Signs have meaning only within stated conventions. The ladder operators act with positive factors,

$$J_\pm|jm\rangle=\sqrt{j(j+1)-m(m\pm1)}\;|j,m\pm1\rangle ,$$

and the Condon-Shortley choice makes $\langle j_1j_1\,j_2\,J{-}j_1|JJ\rangle$ positive. All coefficients are then real. I write $C_M(m_1,m_2)$ for the Clebsch-Gordan coefficient and $W(m_1,m_2,m_3)$ for the 3j symbol with upper row $j_1,j_2,j_3$, where $j_3=J$.

## Where the alternating sign comes from

First combine two angular momenta of equal size $J$ into a state of total angular momentum zero. Its total projection is zero, so it has the form

$$|0\rangle=\sum_M a_M|J,M\rangle|J,-M\rangle .$$

The total raising operator must annihilate it. Let $c_M=\sqrt{J(J+1)-M(M+1)}$. The product $|J,M{+}1\rangle|J,-M\rangle$ is reached in two ways. Raising the first factor of the term $a_M$ gives $a_Mc_M$. Raising the second factor of the term $a_{M+1}$, from $-M-1$ to $-M$, gives

$$a_{M+1}\sqrt{J(J+1)-(-M-1)(-M)}=a_{M+1}c_M .$$

Therefore $c_M(a_M+a_{M+1})=0$. Since $c_M\neq0$ for $M<J$, neighbouring amplitudes are opposite. There are $2J+1$ of them, with equal magnitudes, so normalization and the choice $a_J>0$ give

$$a_M=\frac{(-1)^{J-M}}{\sqrt{2J+1}} .$$

Now let the first $J$ be the result of coupling $j_1$ and $j_2$. Inserting $|JM\rangle=\sum C_M(m_1,m_2)|j_1m_1\rangle|j_2m_2\rangle$ gives an invariant state of three angular momenta, with components

$$V(m_1,m_2,-M)=\frac{(-1)^{J-M}}{\sqrt{2J+1}}\,C_M(m_1,m_2).$$

This invariant is unique up to a factor. Coupling $j_1$ and $j_2$ to some $K$ and then adding $J$ gives totals no smaller than $|K-J|$, so zero requires $K=J$; and each allowed $J$ occurs once in the product of $j_1$ and $j_2$. The normalized real 3j vector $W$ can thus differ from $V$ by an overall sign at most. The reversed projection and the alternation with $M$ follow from rotation invariance and the ladder convention; the square root follows once the invariant state is also given unit norm. No choice of overall sign can remove the alternation.

The remaining sign is a convention. The 3j symbol is defined by $W=(-1)^{j_1-j_2+J}V$, so that

$$W(m_1,m_2,-M)=\frac{(-1)^{j_1-j_2+2J-M}}{\sqrt{2J+1}}\,C_M(m_1,m_2).$$

Write $2J-M=M+2(J-M)$. Because $J-M$ is an integer, the second term is even and drops out of the sign. The phase is $(-1)^{j_1-j_2+M}$. It squares to one, so multiplying both sides by $(-1)^{j_1-j_2+M}\sqrt{2J+1}$ gives the boxed relation.

## What the constant part of the phase buys

The part $j_1-j_2$ looks arbitrary, but it lets the 3j symbol treat its three columns alike. To see this, take the component $W(j_1,\,j_3-j_1,\,-j_3)$. Here $M=J$, the Clebsch-Gordan coefficient is positive, and the sign of $W$ is $(-1)^{j_1-j_2+j_3}$. This rule fixes the sign of any 3j array from the component whose first projection is highest and whose third is lowest.

Signs elsewhere follow from invariance. Consider components with $m_1=j_1$, and apply the total lowering operator to the invariant state. A product with first projection $j_1$ cannot have come from lowering the first factor, so two terms remain:

$$\beta\,W(j_1,m_2+1,m_3)+\gamma\,W(j_1,m_2,m_3+1)=0,\qquad \beta,\gamma>0 .$$

Neighbouring components on this edge therefore have opposite signs. The same argument with the raising operator applies to the edges $m_2=-j_2$ and $m_3=-j_3$.

For a cyclic permutation, start at $(j_1,j_3-j_1,-j_3)$ and walk along $m_1=j_1$ to $(j_1,-j_2,j_2-j_1)$. This takes $j_2+j_3-j_1$ steps. Continue along $m_2=-j_2$ to $(j_2-j_3,-j_2,j_3)$, which takes $j_1+j_3-j_2$ steps. The total is $2j_3$, so $W$ has sign $(-1)^{j_1-j_2+3j_3}$ at the end. In the array with columns ordered $3,1,2$, this same component has its first projection highest and its third lowest, and the rule gives it the sign $(-1)^{j_3-j_1+j_2}$. The exponents differ by $2(j_1-j_2+j_3)$, an even integer. The signs agree, and because the invariant is unique, the arrays agree in every component.

For an exchange of the first two columns, walk from the same start along $m_3=-j_3$ to $(j_3-j_2,j_2,-j_3)$, in $j_1+j_2-j_3$ steps. There $W$ has sign $(-1)^{2j_1}$, while the rule for the exchanged array gives $(-1)^{j_2-j_1+j_3}$. The ratio is $(-1)^{j_1+j_2+j_3-4j_1}=(-1)^{j_1+j_2+j_3}$, since $4j_1$ is even.

So cyclic permutations leave the 3j symbol unchanged, and an exchange multiplies it by $(-1)^{j_1+j_2+j_3}$. This does not make the constant unique: a further factor $(-1)^{j_1+j_2+j_3}$ in the definition would preserve both rules. A Clebsch-Gordan coefficient, by contrast, singles out $J$ as the result of the coupling. In the boxed relation, the factor $\sqrt{2J+1}$ and the alternation with $M$ refer to that column alone.

## What the mistaken formula computes

Let $N_M(m_1,m_2)=\sqrt{2J+1}\,W(m_1,m_2,M)$ be the value given by the mistaken formula. Replacing $M$ by $-M$ in the correct relation shows what it is:

$$N_M(m_1,m_2)=(-1)^{j_1-j_2-M}\,C_{-M}(m_1,m_2).$$

It is, up to sign, the coefficient for the state with the opposite projection. Three cases follow.

**Nonzero $M$, with $m_1+m_2=M$.** The true coefficient may be nonzero, but $N_M$ is zero.

**Nonzero $M$, with $m_1+m_2=-M$.** The true coefficient is zero, but $N_M$ may not be. Take $j_1=j_2=1$ and $J=2$. Lowering $|22\rangle=|1\rangle|1\rangle$ gives $|21\rangle=(|1\rangle|0\rangle+|0\rangle|1\rangle)/\sqrt2$, so $\langle11\,10|21\rangle=0.707$. The mistaken formula assigns $-0.707$ to $\langle11\,10|2\,{-1}\rangle$, which is zero.

**$M=0$.** Now $N_0=(-1)^{j_1-j_2}C_0$. The formula is right if $j_1-j_2$ is even and has the wrong sign if it is odd. For an even case, lower $|21\rangle$ once more:

$$|20\rangle=\frac{|1\rangle|{-1}\rangle+2|0\rangle|0\rangle+|{-1}\rangle|1\rangle}{\sqrt6}.$$

Hence $\langle10\,10|20\rangle=2/\sqrt6=0.816$, and the mistaken formula agrees.

For an odd case, take $j_1=1$, $j_2=2$, $J=1$. Write $|11\rangle=a|1\rangle|0\rangle+b|0\rangle|1\rangle+c|{-1}\rangle|2\rangle$. Annihilation by $J_+$ requires $\sqrt6\,a+\sqrt2\,b=0$ and $2b+\sqrt2\,c=0$, so $b=-\sqrt3\,a$ and $c=\sqrt6\,a$. Normalization, with $a>0$, gives $a=1/\sqrt{10}$. Lowering the state, and dividing by the factor $\sqrt2$ from $J_-|11\rangle=\sqrt2|10\rangle$, gives

$$\langle10\,20|10\rangle=\frac{\sqrt2\,a+\sqrt6\,b}{\sqrt2}=a-3a=-\frac{2}{\sqrt{10}}=-0.632 .$$

The mistaken formula gives $+0.632$.

A count shows the proportions. Let $j_1$ and $j_2$ each run over $1/2,1,3/2,2$, with every allowed $J$, and construct the coefficients numerically by finding the state of highest projection and lowering it. Of the 475 nonzero coefficients, the mistaken formula gets 51 right, gives 24 the wrong sign and replaces 400 by zero. It also gives 400 nonzero values where the coefficient vanishes. The two numbers 400 are equal because the formula moves each coefficient with $M\ne0$ to the opposite projection.

## A p electron with spin

Couple $l=1$ to $s=1/2$, in that order, to $J=1/2$. Let arrows denote the spin projection and write

$$|\tfrac12,\tfrac12\rangle=a|1\rangle|{\downarrow}\rangle+b|0\rangle|{\uparrow}\rangle .$$

The raising operator produces $(a+\sqrt2\,b)|1\rangle|{\uparrow}\rangle$, which must vanish. With $a>0$ and unit norm, $a=\sqrt{2/3}=0.816$ and $b=-\sqrt{1/3}=-0.577$. Lowering gives

$$|\tfrac12,-\tfrac12\rangle=(\sqrt2\,a+b)|0\rangle|{\downarrow}\rangle+\sqrt2\,b|{-1}\rangle|{\uparrow}\rangle
=0.577|0\rangle|{\downarrow}\rangle-0.816|{-1}\rangle|{\uparrow}\rangle .$$

For $M=1/2$ the phase is $(-1)^{1-1/2+1/2}=-1$, and $\sqrt{2J+1}=1.414$. The 3j symbols with third projection $-1/2$ are therefore $-0.816/1.414=-0.577$ and $+0.577/1.414=+0.408$. For $M=-1/2$ the phase is $+1$, and the symbols are $+0.408$ and $-0.577$.

The mistaken formula with $M=1/2$ places $+1/2$ in the third column. For both products in the state, the projections then add to $1/2+1/2=1$, and both symbols vanish. A state that should have norm 1 has no amplitude left on the products it is made of.

## Half a correction

Suppose that $-M$ is used but the phase is forgotten. The states obtained are

$$|D_M\rangle=(-1)^{j_1-j_2+M}|JM\rangle .$$

For a single $M$ this is an overall sign. The probability of spin up in the state $M=1/2$ above is $b^2=0.333$ with or without it. Nor does the phase depend on $J$, so relative signs between states of different $J$ but equal $M$, with the same $j_1$ and $j_2$, survive.

Between neighbouring values of $M$ the relative sign is reversed:

$$\langle D_{M+1}|J_+|D_M\rangle=-\langle J,M{+}1|J_+|J,M\rangle .$$

The reason is geometrical. Since $(-1)^{j_1-j_2+M}=e^{i\pi(j_1-j_2)}e^{i\pi M}$, omitting the phase applies the operator $e^{i\pi J_z}$, apart from a constant factor. That operator is a half-turn about $z$. It reverses the $x$ and $y$ components of every vector operator and leaves the $z$ component alone.

The superposition $(|\tfrac12,\tfrac12\rangle+|\tfrac12,-\tfrac12\rangle)/\sqrt2$ makes this visible. Dividing the amplitudes above by $\sqrt2$ gives

$$0.577|1\rangle|{\downarrow}\rangle-0.408|0\rangle|{\uparrow}\rangle+0.408|0\rangle|{\downarrow}\rangle-0.577|{-1}\rangle|{\uparrow}\rangle .$$

The operator $S_x$ connects the two middle terms with matrix element $1/2$. Counting both orders,

$$\langle S_x\rangle=2\cdot\tfrac12(-0.408)(0.408)=-0.167 .$$

The operator $L_x$ has matrix elements $1/\sqrt2$ between neighbouring orbital projections. It connects the first term with the third and the second with the fourth:

$$\langle L_x\rangle=\frac{2}{\sqrt2}\left[(0.577)(0.408)+(-0.408)(-0.577)\right]=0.667 .$$

The sum is $\langle J_x\rangle=0.500$: the angular momentum points along $+x$.

Without the phase, the two terms from $M=1/2$ change sign. Each product in these expectation values contains one amplitude from $M=1/2$ and one from $M=-1/2$, so all three values reverse: $\langle S_x\rangle=+0.167$, $\langle L_x\rangle=-0.667$ and $\langle J_x\rangle=-0.500$. The angular momentum now points along $-x$.

The states $|D_M\rangle$ are still a legitimate orthonormal basis. If operators are evaluated in that basis throughout, physical predictions are unchanged. The error enters when superposition amplitudes or ladder matrices written for the standard states $|JM\rangle$ are used with the states $|D_M\rangle$, as in this example.
